# Classical resistor noise behind the Klein–Kramers equation of a Josephson junction

The Klein–Kramers equation and its Maxwell–Boltzmann stationary state rest on a resistor whose noise is white and has strength $k_BT$ at every frequency. This tutorial locates that assumption in the derivation, replaces it by the quantum noise spectrum, and evaluates the first correction for a model Nb/AlOx/Nb junction at 4.2 K.

## Circuit and conventions

In the resistively and capacitively shunted junction (RCSJ) model, a Josephson element with critical current $I_c$, a capacitor $C$ and a resistor $R$ are in parallel. The bias current is zero. The phase difference is $\varphi$, its rate is $v=\dot\varphi$, and the voltage is $V=(\hbar/2e)\,v$ with $e>0$. Multiplying the current balance by $\hbar/2e$ gives the motion of a particle:

$$d\varphi=v\,dt,\qquad M\,dv=-U'(\varphi)\,dt-M\gamma v\,dt+\sqrt{2M\gamma k_BT}\,dB,$$

$$M=C\left(\frac{\hbar}{2e}\right)^2,\quad \gamma=\frac{1}{RC},\quad U=-E_J\cos\varphi,\quad E_J=\frac{\hbar I_c}{2e}.$$

Here $B$ is a Wiener process with $\langle dB^2\rangle=dt$. The phase is taken modulo $2\pi$, so that $e^{-U/k_BT}$ can be normalised.

## Where the assumption enters

During a short time $\Delta t$ the increments of the two variables have the moments

$$\langle\Delta\varphi\rangle=v\,\Delta t,\qquad \langle\Delta v\rangle=-\left(\gamma v+\frac{U'}{M}\right)\Delta t,\qquad \langle\Delta v^2\rangle=\frac{2\gamma k_BT}{M}\,\Delta t,$$

up to terms of higher order in $\Delta t$. The last moment is where the assumption enters. It is proportional to $\Delta t$, and independent of earlier increments, because the noise has no memory. Its size is set by $k_BT$ because the noise is classical.

For a smooth test function $f(\varphi,v)$, these moments give

$$\frac{d}{dt}\langle f\rangle=\left\langle v\,\partial_\varphi f-\left(\gamma v+\frac{U'}{M}\right)\partial_v f+\frac{\gamma k_BT}{M}\,\partial_v^2 f\right\rangle .$$

Integration by parts moves the derivatives onto the probability density $W(\varphi,v,t)$. The result is the Klein–Kramers equation:

$$\partial_tW=-v\,\partial_\varphi W+\partial_v\left[\left(\gamma v+\frac{U'}{M}\right)W\right]+\frac{\gamma k_BT}{M}\,\partial_v^2W .$$

Let $H=Mv^2/2+U$ and insert $W_{\rm eq}\propto e^{-H/k_BT}$. The two terms with $U'$ cancel, and so do the two terms with $\gamma$. Hence $W_{\rm eq}$ is stationary.

It is also the only smooth, positive, normalised stationary density that decays fast enough in $v$ for the boundary terms to vanish. To see this, define the free-energy functional

$$\mathcal F[W]=\int d\varphi\,dv\;W\,(H+k_BT\ln W).$$

The terms without $\gamma$ describe a divergence-free flow along lines of constant $H$, so they leave $\mathcal F$ unchanged. Integrating the damping terms by parts gives

$$\frac{d\mathcal F}{dt}=-M\gamma\int d\varphi\,dv\;W\left(v+\frac{k_BT}{M}\,\partial_v\ln W\right)^2\le 0 .$$

The functional never increases. Its rate is zero whenever $W=n(\varphi,t)\,e^{-Mv^2/2k_BT}$, even if $n$ is not yet the equilibrium profile. For such a density the Klein–Kramers equation reads $\partial_tn=-v\,(\partial_\varphi n+U'n/k_BT)$. If it is to hold for every $v$ over a time interval, both sides must vanish, which gives $n\propto e^{-U/k_BT}$.

## Replacing the noise spectrum

Use the two-sided convention in which a variance is $\int S(\omega)\,d\omega/2\pi$. The white noise current above has $S_I=2k_BT/R$. For a resistor in thermal equilibrium, the fluctuation–dissipation theorem gives the symmetrised quantum spectrum

$$S_I(\omega)=\frac{\hbar\omega}{R}\coth\frac{\hbar\omega}{2k_BT}.$$

Its ratio to the classical spectrum has the partial-fraction expansion

$$\frac{\hbar\omega}{2k_BT}\coth\frac{\hbar\omega}{2k_BT}=1+2\sum_{n=1}^{\infty}\frac{\omega^2}{\omega^2+\nu_n^2},\qquad \nu_n=\frac{2\pi n k_BT}{\hbar}.$$

To obtain a linear circuit, take the bottom of one well, $U\simeq-E_J+E_J\varphi^2/2$. The plasma frequency is then $\omega_p=\sqrt{E_J/M}$. In a linear circuit every stationary spectrum driven by the resistor is multiplied by the same ratio.

The classical phase variance is $k_BT/E_J$. Since $\omega^2S_\varphi=S_v$, each term of the sum adds twice the integral

$$\int\frac{d\omega}{2\pi}\,\frac{S_v^{\rm cl}(\omega)}{\omega^2+\nu^2}=\frac{1}{\nu}\int_0^\infty e^{-\nu t}\,\langle v(t)v(0)\rangle_{\rm cl}\,dt .$$

The equality follows because $1/(\omega^2+\nu^2)$ is the Fourier transform of $e^{-\nu|t|}/2\nu$.

The correlation function follows from the classical equations of motion. Its initial values are $\langle v^2\rangle=k_BT/M$ and $\langle\varphi v\rangle=0$, both supplied by the Maxwell–Boltzmann state. A Laplace transform then gives

$$\int_0^\infty e^{-\nu t}\,\langle v(t)v(0)\rangle_{\rm cl}\,dt=\frac{k_BT}{M}\,\frac{\nu}{\nu^2+\gamma\nu+\omega_p^2}.$$

With $M\omega_p^2=E_J$, the phase variance becomes

$$\langle\varphi^2\rangle=\frac{k_BT}{E_J}\,(1+\delta_\varphi),\qquad \delta_\varphi=2\sum_{n=1}^{\infty}\frac{\omega_p^2}{\nu_n^2+\gamma\nu_n+\omega_p^2}.$$

## The first correction to the phase

At fixed circuit elements, expand in powers of $\hbar/k_BT$. Each summand is $\omega_p^2/\nu_n^2-\gamma\omega_p^2/\nu_n^3+\dots$, and summing over $n$ gives

$$\boxed{\;\delta_\varphi=\frac{1}{12}\left(\frac{\hbar\omega_p}{k_BT}\right)^2-\frac{\zeta(3)}{4\pi^3}\,\frac{\hbar\gamma}{k_BT}\left(\frac{\hbar\omega_p}{k_BT}\right)^2+\dots\;}$$

where $\zeta(3)=\sum_n n^{-3}$. The first term does not contain the resistance. Damping enters one order later and reduces the correction.

The first term is also an upper bound on $\delta_\varphi$. Every denominator in the full sum exceeds $\nu_n^2$, and replacing it by $\nu_n^2$ produces the first term.

## The voltage needs one more circuit element

For the rate $v$, multiply the integrand by $\omega^2$ and write $\omega^2/(\omega^2+\nu^2)=1-\nu^2/(\omega^2+\nu^2)$. The integral already found then gives

$$\langle V^2\rangle=\frac{k_BT}{C}\,(1+\delta_V),\qquad \delta_V=2\sum_{n=1}^{\infty}\frac{\gamma\nu_n+\omega_p^2}{\nu_n^2+\gamma\nu_n+\omega_p^2}.$$

At large $n$ the summand approaches $\gamma/\nu_n\propto1/n$, so this sum diverges. A resistor that obeys Ohm's law up to infinite frequency therefore gives no finite quantum correction to the Maxwell factor.

An inductance $L_s$ in series with $R$ removes the divergence. The shunt current $i$ now obeys $L_s\,di/dt+Ri=V$ plus the resistor's noise voltage. The classical stationary state gains a factor $e^{-L_si^2/2k_BT}$, and its $\varphi$ and $v$ factors stay as they were. In the Laplace transform, the damping rate is replaced by

$$\gamma\;\to\;\Gamma(\nu)=\frac{1}{C\,(R+\nu L_s)} .$$

The product $\nu\Gamma(\nu)$ rises towards $1/L_sC$ instead of growing without bound. The sum converges, and its leading term is

$$\boxed{\;\delta_V=\frac{1}{12}\left(\frac{\hbar}{k_BT}\right)^2\left(\omega_p^2+\frac{1}{L_sC}\right)+\dots\;}$$

The leading term of $\delta_\varphi$ is unchanged by $L_s$. The voltage correction is the larger of the two, because each of its summands has the numerator $\nu_n\Gamma(\nu_n)+\omega_p^2$ in place of $\omega_p^2$.

## Size in the junction at 4.2 K

The model junction has an assumed critical current of 50 µA, an assumed capacitance of 0.5 pF, an assumed shunt resistance of 5 Ω and, where stated, an assumed shunt inductance of 0.01 nH. The results below belong to this model.

- The plasma frequency is $\omega_p/2\pi=$ 87.7 GHz.
- The quantum parameter is $\hbar\omega_p/k_BT=$ 1.00.
- The damping parameter is $\hbar\gamma/k_BT=$ 0.727.
- The classical rms phase is 0.0594 rad, and the classical rms voltage is 10.8 µV.

| Variance | Shunt | Leading term | Full sum |
|---|---|---|---|
| phase, $\delta_\varphi$ | $R$ | 8.37 % | 7.62 % |
| phase, $\delta_\varphi$ | $R$ and $L_s$ | 8.37 % | 8.16 % |
| voltage, $\delta_V$ | $R$ and $L_s$ | 13.9 % | 13.0 % |

The quadratic well is a second premise, and its effect can be compared with these numbers. The next term of the potential is $-E_J\varphi^4/24$. To first order it multiplies the classical Gaussian weight by $1+E_J\varphi^4/24k_BT$. With $\sigma^2=k_BT/E_J$, the Gaussian moments $\langle\varphi^4\rangle=3\sigma^4$ and $\langle\varphi^6\rangle=15\sigma^6$ give

$$\langle\varphi^2\rangle_{\rm cl}=\sigma^2\left(1+\frac{\sigma^2}{2}+\dots\right).$$

In the model junction this classical shift is 0.177 %, less than a tenth of the quantum correction $\delta_\varphi$ with the resistor alone.

## What replaces the Maxwell–Boltzmann state

The noise is Gaussian and the circuit is linear, so the stationary Wigner function is Gaussian as well. Stationarity of $\langle\varphi^2\rangle$ requires the symmetrised average of $\varphi v$ to vanish. With the inductive shunt, the state of phase and voltage is therefore

$$W\propto\exp\left[-\frac{E_J\varphi^2}{2k_BT_\varphi}-\frac{CV^2}{2k_BT_V}\right],\qquad T_\varphi=T(1+\delta_\varphi),\quad T_V=T(1+\delta_V).$$

For the model junction, $T_\varphi=$ 4.54 K and $T_V=$ 4.75 K. Since $\delta_V>\delta_\varphi$, no single temperature turns this state into $e^{-H/k_BT}$.

This has a direct consequence for circuit simulation. A white-noise source raised to $T_\varphi$ reproduces the phase variance of this linear circuit but leaves the voltage variance too small. A source raised to $T_V$ reproduces the voltage variance and makes the phase variance too large. Both variances come out together when the source has the spectrum $\hbar\omega\coth(\hbar\omega/2k_BT)$.